# Two-dimensional magnetization oscillations at fixed chemical potential and fixed density: a program that tests the result

```python
# 2D de Haas-van Alphen magnetization M: fixed chemical potential vs fixed density.
# Bands i: mass m_i (m_e), bottom d_i, levels d_i + eps_i (j+1/2), eps_i = a B/m_i,
# a = hbar e/m_e, degeneracy D = c B, c = g e/h, F_i = m_i (mu0 - d_i)/a, mu0 = 0.
# One band, T=0, in mu_B per electron, x = F/B:
#   fixed mu: M = (2/m) N (x-N)/x, N = floor(x+1/2); jump -2/m as B falls
#   fixed n : M = (2/m) [N(N+1)/x - N - 1/2], N = floor(x); jump +2/m as B falls
# Two bands: M = sum A_pq sin(2 pi (pF1+qF2)/B) - 2 Etilde/B,
#   A_pq = c^2 (pF1+qF2) g_pq/(pi rho), w_i = m_i/(m1+m2), k = p w1 + q w2
#   fixed mu: g_p0 = (-1)^(p+1)/(p^2 w1), g_0q likewise, no mixed terms
#   fixed n : g_pp = 1/p^2, g_pq = -(-1)^(p+q) sinc(k)^2/((p-q)^2 w1 w2)
#   damped  : g_11 ~ R1 R2, g_1,-1 ~ -R1 R2, R = X/sinh X, X = 2 pi^2 kT/eps
# Program units: energy meV, density in c*tesla (so D = B, n = F1+F2, rho_i = m_i/a).
import numpy as np
from scipy import constants as sc
from scipy.special import expit

a = sc.hbar / sc.m_e * 1e3
kB = sc.k / sc.e * 1e3
muB = sc.physical_constants['Bohr magneton'][0]
pi = np.pi

def levels(B, ms, ds, nl):
    j = np.arange(nl) + 0.5
    return np.concatenate([np.broadcast_to(d, B.shape)[:, None] + a * B[:, None] / m * j
                           for m, d in zip(ms, ds)], axis=1)

def energy_n(B, ms, ds, n, nl):
    lev = np.sort(levels(B, ms, ds, nl), axis=1)
    nu = n / B
    occ = np.clip(nu[:, None] - np.arange(lev.shape[1]), 0, 1)
    return B * (occ * lev).sum(1), lev[np.arange(len(B)), nu.astype(int)]

def omega_mu(B, ms, ds, nl):
    return B * np.minimum(levels(B, ms, ds, nl), 0).sum(1)

def omega_T(B, ms, ds, mu, T, nl):
    z = (mu[:, None] - levels(B, ms, ds, nl)) / (kB * T)
    return -B * kB * T * np.logaddexp(0, z).sum(1)

def free_T(B, ms, ds, n, T, nl):
    lev = levels(B, ms, ds, nl)
    lo, hi = -10 + 0 * B, 10 + 0 * B
    for _ in range(60):
        mid = (lo + hi) / 2
        over = B * expit((mid[:, None] - lev) / (kB * T)).sum(1) > n
        lo, hi = np.where(over, lo, mid), np.where(over, mid, hi)
    return omega_T(B, ms, ds, mid, T, nl) + mid * n, mid

def zero_field(ms, ds):
    return -sum(m * d**2 for m, d in zip(ms, ds)) / (2 * a)

def deriv(f, B, h):
    return -(f(B + h) - f(B - h)) / (2 * h)

def chunks(f, B):
    return np.concatenate([f(b) for b in np.array_split(B, max(1, len(B) // 10000))])

def g_n(p, q, w1):
    w2 = 1 - w1
    if p == q:
        return 1 / p**2
    return -(-1.0)**(p + q) * np.sinc(p * w1 + q * w2)**2 / ((p - q)**2 * w1 * w2)

def g_mu(p, q, w1):
    if p * q != 0:
        return 0.0
    return (-1.0)**(p + q + 1) / ((p + q)**2 * (w1 if q == 0 else 1 - w1))

gs, m1, m2, F1, F2 = 2, 0.6, 0.4, 470.0, 130.0
c = gs * sc.e / sc.h
ms, ds, Ft, w1 = [m1, m2], [-a * F1 / m1, -a * F2 / m2], F1 + F2, m1 / (m1 + m2)
print(f"g = {gs}, m1 = {m1} m_e, m2 = {m2} m_e, F1 = {F1:.0f} T, F2 = {F2:.0f} T")
print(f"hbar e/m_e = {a:.5f} meV/T, c = g e/h = {c:.4e} m^-2 T^-1")
print(f"mu0-d1 = {-ds[0]:.2f} meV, mu0-d2 = {-ds[1]:.2f} meV, d2-d1 = {ds[1]-ds[0]:.2f} meV")
print(f"n1 = {c*F1:.4e}, n2 = {c*F2:.4e}, n = {c*Ft:.4e} m^-2")
print(f"w1 = {w1:.2f}, w2 = {1-w1:.2f}, n mu_B = {c*Ft*muB:.4e} A")

# ---------- one band ----------
En1 = lambda B: energy_n(B, ms[:1], ds[:1], F1, 110)[0]
Om1 = lambda B: omega_mu(B, ms[:1], ds[:1], 110)
u1 = F1 * a / 2
hM = 2e-5
Mn1 = lambda B: deriv(En1, B, hM) / u1
Mm1 = lambda B: deriv(Om1, B, hM) / u1
Bs = np.array([5.13, 7.77, 10.05, 23.4, 61.0, 200.0, 700.0])
x = F1 / Bs
Nm, Nn = np.floor(x + 0.5), np.floor(x)
assert np.allclose(Mm1(Bs), 2 / m1 * Nm * (x - Nm) / x, atol=1e-5)
assert np.allclose(Mn1(Bs), 2 / m1 * (Nn * (Nn + 1) / x - Nn - 0.5), atol=1e-5)
# a slope is defined only between jumps: the whole stencil must stay in one tooth
hs = 5e-4
for edge in (Bs - hs - hM, Bs + hs + hM):
    assert np.all(np.floor(F1 / edge + 0.5) == Nm) and np.all(np.floor(F1 / edge) == Nn)
sm = (Mm1(Bs + hs) - Mm1(Bs - hs)) / (2 * hs)
sn = (Mn1(Bs + hs) - Mn1(Bs - hs)) / (2 * hs)
assert np.allclose(sm, -2 / m1 * Nm**2 / F1, rtol=1e-4, atol=1e-3)
assert np.allclose(sn, 2 / m1 * Nn * (Nn + 1) / F1, rtol=1e-4, atol=1e-3)
print(f"one band, B = {Bs[2]} T: eps = {a*Bs[2]/m1:.4f} meV, F/B = {x[2]:.4f}")
print(f" fixed mu: N = {Nm[2]:.0f}, s = {x[2]-Nm[2]:.4f}, M = {Mm1(Bs)[2]:.4f} mu_B/el, dM/dB = {sm[2]:.3f} mu_B/el/T")
print(f" fixed n : N = {Nn[2]:.0f}, f = {x[2]-Nn[2]:.4f}, M = {Mn1(Bs)[2]:.4f} mu_B/el, dM/dB = {sn[2]:.3f} mu_B/el/T")

def jump(M, B0):
    v = M(B0 + 2e-4 * np.array([-2.0, -1.0, 1.0, 2.0]))
    return (2 * v[1] - v[0]) - (2 * v[2] - v[3])

for N in (3, 46):
    jm, jn = jump(Mm1, F1 / (N + 0.5)), jump(Mn1, F1 / (N + 1))
    assert abs(jm + 2 / m1) < 1e-5 and abs(jn - 2 / m1) < 1e-5
    assert abs(jump(Mm1, F1 / (N + 1))) < 1e-5 and abs(jump(Mn1, F1 / (N + 0.5))) < 1e-5
print(f" jump as B falls: fixed mu {jm:.4f} mu_B/el at {F1/46.5:.4f} T; fixed n {jn:+.4f} mu_B/el at {F1/47:.4f} T")
t = (47 + (np.arange(4000) + 0.5) / 4000) / F1
E01 = zero_field(ms[:1], ds[:1])
pm, pn = (Om1(1 / t) - E01) * t**2, (En1(1 / t) - E01) * t**2
amp = lambda phi, t, F: -2 * pi * F * 2 * np.mean(phi * np.cos(2 * pi * F * t))
for p in (1, 2, 3):
    Am, An = amp(pm, t, p * F1) / u1, amp(pn, t, p * F1) / u1
    assert abs(Am - 2 / m1 * (-1)**(p + 1) / (pi * p)) < 1e-4
    assert abs(An - 2 / m1 / (pi * p)) < 1e-4
    print(f" harmonic {p}: fixed mu {Am:+.4f}, fixed n {An:+.4f} mu_B/el")

# ---------- two bands, sharp levels, sweep over one full period of Etilde/B^2 in 1/B ----------
t = 0.05 + 0.1 * (np.arange(60000) + 0.5) / 60000
B = 1 / t
u2, E0 = Ft * a / 2, zero_field(ms, ds)
En2 = lambda b: chunks(lambda z: energy_n(z, ms, ds, Ft, 95)[0], b)
pn = (En2(B) - E0) * t**2
pm = (chunks(lambda z: omega_mu(z, ms, ds, 95), B) - E0) * t**2
Mraw = deriv(En2, B, 1e-6) / u2
pref = 2 / (pi * (m1 + m2) * Ft)
A11 = pref * Ft
print(f"two bands, T = 0, 1/B = 0.05-0.15 1/T ({B.min():.2f}-{B.max():.2f} T); A in mu_B/el")
print(f" prefactor c^2/(pi rho n mu_B) = {pref:.5e} per T")
for p, q in [(1, 0), (0, 1), (1, 1), (1, -1), (2, 0), (2, -1), (2, -3)]:
    F = p * F1 + q * F2
    An, Am = amp(pn, t, F) / u2, amp(pm, t, F) / u2
    Ar = 2 * np.mean(Mraw * np.sin(2 * pi * F * t))
    assert abs(An - pref * F * g_n(p, q, w1)) < 1e-4 * A11
    assert abs(Am - pref * F * g_mu(p, q, w1)) < 1e-4 * A11
    # raw M keeps the -2 Etilde/B term and grid-sampled jumps
    assert abs(Ar - An) < 1.5e-2 * A11
    print(f" ({p},{q}) F = {F:.0f} T, k = {p*w1+q*(1-w1):.1f}, g_n = {g_n(p,q,w1):+.4f}:"
          f" A_mu = {round(Am,4)+0.0:+.4f}, A_n = {An:+.4f}, raw {Ar:+.3f}")
print(f" A_n(sum) = {amp(pn,t,Ft)/u2*c*Ft*muB:.4e} A, A_n(diff) = {amp(pn,t,F1-F2)/u2*c*Ft*muB:.4e} A")
mu = chunks(lambda z: energy_n(z, ms, ds, Ft, 95)[1], B)
r = (mu - ds[0]) * m1 / (a * B) - 0.5
frac = np.mean(np.abs(r - np.round(r)) < 1e-9)
assert abs(frac - w1) < 5e-3
print(f" fraction of 1/B range with mu pinned to band 1 = {frac:.3f}")

# ---------- torus: phases y1, y2 varied independently at fixed B ----------
def torus(ms, Y, ng, B0, pot):
    y1, y2 = [v.ravel() for v in np.meshgrid(np.arange(ng) / ng, np.arange(ng) / ng, indexing='ij')]
    d = [-a * B0 / ms[0] * (Y + y1), -a * B0 / ms[1] * (Y + y2)]
    e = (pot(B0 + 0 * y1, d, B0 * (2 * Y + y1 + y2)) - zero_field(ms, d)) * sum(ms) / (a * B0**2)
    return -4 * pi**2 * np.fft.fft2(e.reshape(ng, ng)) / ng**2

mo = [0.77, 0.23]
G = torus(mo, 12, 256, 10.0, lambda b, d, n: energy_n(b, mo, d, n, 30)[0])
err = max(abs(G[p, q] - g_n(p, q, 0.77)) for p in range(-3, 4) for q in range(-3, 4) if (p, q) != (0, 0))
assert err < 8e-4
print(f"torus test, w1 = 0.77: max |g - formula| = {err:.1e}")

# ---------- finite temperature ----------
B0, dev = 10.0, []
print(f"B = {B0:.0f} T: eps1 = {a*B0/m1:.4f} meV, eps2 = {a*B0/m2:.4f} meV")
for T in (4.0, 6.0):
    X = np.array([2 * pi**2 * kB * T * m / (a * B0) for m in ms])
    R1, R2 = X / np.sinh(X)
    Gm = torus(ms, 20, 24, B0, lambda b, d, n: omega_T(b, ms, d, 0 * b, T, 60)).real
    Gn = torus(ms, 20, 24, B0, lambda b, d, n: free_T(b, ms, d, n, T, 60)[0]).real
    assert abs(Gm[1, 0] - R1 / w1) < 1e-8 and abs(Gm[0, 1] - R2 / (1 - w1)) < 1e-8
    assert abs(Gm[1, 1]) < 1e-8 and abs(Gm[1, -1]) < 1e-8
    rs, rd = Gn[1, 1] / (R1 * R2), Gn[1, -1] / (-R1 * R2)
    assert abs(rs - 1) < R1**2 + R2**2 and abs(rd - 1) < R1**2 + R2**2
    dev.append((abs(rs - 1), abs(rd - 1)))
    print(f"T = {T:.0f} K: X1 = {X[0]:.3f}, X2 = {X[1]:.3f}, R1 = {R1:.4f}, R2 = {R2:.4f}, R1R2 = {R1*R2:.5f}")
    print(f" g_11 = {Gn[1,1]:+.5f} (ratio {rs:.4f}), g_1,-1 = {Gn[1,-1]:+.5f} (ratio {rd:.4f})")
    print(f" A(sum) = {pref*Ft*Gn[1,1]:+.5f}, A(diff) = {pref*(F1-F2)*Gn[1,-1]:+.5f} mu_B/el")
assert dev[1][0] < 0.5 * dev[0][0] and dev[1][1] < 0.5 * dev[0][1]

Be = np.array([8.21, 10.3, 14.9])
mue = free_T(Be, ms, ds, Ft, 4.0, 95)[1]
Ma = deriv(lambda b: free_T(b, ms, ds, Ft, 4.0, 95)[0], Be, 1e-4) / u2
Mb = deriv(lambda b: omega_T(b, ms, ds, mue, 4.0, 95), Be, 1e-4) / u2
Mc = deriv(lambda b: omega_T(b, ms, ds, 0 * b, 4.0, 95), Be, 1e-4) / u2
assert np.allclose(Ma, Mb, atol=1e-4 * A11)
assert np.max(np.abs(Ma - Mc)) > 1e-2 * A11
print(f"B = {Be[1]} T, 4 K: mu-mu0 = {mue[1]:+.4f} meV")
print(f" M_n = {Ma[1]:+.5f}, M_mu(mu(B)) = {Mb[1]:+.5f}, M_mu(mu0) = {Mc[1]:+.5f} mu_B/el")
print("verified")
```

Output:

```
g = 2, m1 = 0.6 m_e, m2 = 0.4 m_e, F1 = 470 T, F2 = 130 T
hbar e/m_e = 0.11577 meV/T, c = g e/h = 4.8360e+14 m^-2 T^-1
mu0-d1 = 90.68 meV, mu0-d2 = 37.62 meV, d2-d1 = 53.06 meV
n1 = 2.2729e+17, n2 = 6.2868e+16, n = 2.9016e+17 m^-2
w1 = 0.60, w2 = 0.40, n mu_B = 2.6909e-06 A
one band, B = 10.05 T: eps = 1.9391 meV, F/B = 46.7662
 fixed mu: N = 47, s = -0.2338, M = -0.7833 mu_B/el, dM/dB = -15.667 mu_B/el/T
 fixed n : N = 46, f = 0.7662, M = -0.9000 mu_B/el, dM/dB = 15.333 mu_B/el/T
 jump as B falls: fixed mu -3.3333 mu_B/el at 10.1075 T; fixed n +3.3333 mu_B/el at 10.0000 T
 harmonic 1: fixed mu +1.0610, fixed n +1.0610 mu_B/el
 harmonic 2: fixed mu -0.5305, fixed n +0.5305 mu_B/el
 harmonic 3: fixed mu +0.3537, fixed n +0.3537 mu_B/el
two bands, T = 0, 1/B = 0.05-0.15 1/T (6.67-20.00 T); A in mu_B/el
 prefactor c^2/(pi rho n mu_B) = 1.06103e-03 per T
 (1,0) F = 470 T, k = 0.6, g_n = +1.0607: A_mu = +0.8311, A_n = +0.5290, raw +0.529
 (0,1) F = 130 T, k = 0.4, g_n = +2.3866: A_mu = +0.3448, A_n = +0.3292, raw +0.330
 (1,1) F = 600 T, k = 1.0, g_n = +1.0000: A_mu = +0.0000, A_n = +0.6366, raw +0.636
 (1,-1) F = 340 T, k = 0.2, g_n = -0.9116: A_mu = +0.0000, A_n = -0.3289, raw -0.329
 (2,0) F = 940 T, k = 1.2, g_n = -0.0253: A_mu = -0.4156, A_n = -0.0253, raw -0.025
 (2,-1) F = 810 T, k = 0.8, g_n = +0.0253: A_mu = +0.0000, A_n = +0.0218, raw +0.022
 (2,-3) F = 550 T, k = -0.0, g_n = +0.1667: A_mu = +0.0000, A_n = +0.0973, raw +0.098
 A_n(sum) = 1.7131e-06 A, A_n(diff) = -8.8495e-07 A
 fraction of 1/B range with mu pinned to band 1 = 0.600
torus test, w1 = 0.77: max |g - formula| = 5.0e-05
B = 10 T: eps1 = 1.9295 meV, eps2 = 2.8942 meV
T = 4 K: X1 = 3.526, X2 = 2.351, R1 = 0.2076, R2 = 0.4521, R1R2 = 0.09386
 g_11 = +0.08693 (ratio 0.9261), g_1,-1 = -0.09270 (ratio 0.9876)
 A(sum) = +0.05534, A(diff) = -0.03344 mu_B/el
T = 6 K: X1 = 5.290, X2 = 3.526, R1 = 0.0534, R2 = 0.2076, R1R2 = 0.01108
 g_11 = +0.01090 (ratio 0.9835), g_1,-1 = -0.01106 (ratio 0.9979)
 A(sum) = +0.00694, A(diff) = -0.00399 mu_B/el
B = 10.3 T, 4 K: mu-mu0 = -0.1342 meV
 M_n = -0.18739, M_mu(mu(B)) = -0.18739, M_mu(mu0) = -0.29089 mu_B/el
verified
```
